# Removing the 1/N mesh error from phonon thermal conductivity

In an electrically insulating crystal such as calcium fluoride, heat is carried by phonons, and those of long wavelength live longest. Suppose that the lifetime grows as the inverse square of the frequency. At the centre of the Brillouin zone an acoustic phonon then has zero frequency and infinite lifetime. A conductivity computed as a sum over a mesh of wave vectors cannot include that point, so the point is dropped. The computed conductivity then creeps upwards as the mesh is refined: in the example below it is still 3.4 % too low with 64 divisions along each axis. What sets this error, and how can it be removed without a huge mesh?

## The naive sum and its singular term

In the relaxation-time approximation each phonon mode contributes $Cv_x^2\tau$, divided by the crystal volume, to the conductivity along $x$, where $C$ is its heat capacity, $v_x$ its group velocity along $x$ and $\tau$ its lifetime. In a cubic crystal the three axes are equivalent, so $v_x^2$ may be replaced by $|\mathbf v|^2/3$. With primitive-cell volume $V$, the mesh represents a crystal of volume $N^3V$, and

$$\kappa_N=\frac{1}{3VN^3}\sum_{\mathbf q\ne0}F(\mathbf q),\qquad F=\sum_s C_s|\mathbf v_s|^2\tau_s .$$

The sum runs over an $N\times N\times N$ mesh that contains the zone centre $\Gamma$, which is omitted. The divisor remains $N^3$. The limit $\kappa$ is the zone average of $F$ divided by $3V$.

I assume $\tau_s=A_s/\omega_s^2$, with $A_s$ in s$^{-1}$, isotropic sound speeds $c_s$, and $\omega_s^2$ smooth and even in $\mathbf q$. Then, for small $q$,

$$\omega_s^2=c_s^2q^2-P_s(\mathbf q)+\dots,$$

where $P_s$ is a homogeneous polynomial of degree four. Since $\nabla\omega^2=2\omega\mathbf v$, we have $|\mathbf v|^2/\omega^2=|\nabla\omega^2|^2/(4\omega^4)$. Euler's relation $\mathbf q\cdot\nabla P_s=4P_s$ gives

$$\frac{|\mathbf v_s|^2}{\omega_s^2}
=\frac{4c_s^4q^2-16c_s^2P_s+\dots}{4(c_s^4q^4-2c_s^2q^2P_s+\dots)}
=\frac1{q^2}-\frac{2P_s}{c_s^2q^4}+\dots$$

The heat capacity tends to $k_B$, with a first correction proportional to $\omega^2$. Hence

$$F=\frac{k_BA_{\rm tot}}{q^2}+h_0(\hat{\mathbf q})+O(q^2),\qquad A_{\rm tot}=\sum_sA_s .$$

The sound speed has cancelled from the singular term. The function $h_0$ depends on direction but not on $q$. There is no $1/q$ term, because $F$ is even and its expansion advances in steps of $q^2$.

The integral converges, since $d^3q/q^2$ is proportional to $dq$. The mesh error is nevertheless slow to vanish: the points nearest $\Gamma$ have $F\propto N^2$, each carries a weight $N^{-3}$, and the product is $N^{-1}$.

## The coefficient of 1/N

Write the mesh points as $\mathbf q=s\mathbf n$, with $s=2\pi/(V^{1/3}N)$. The vectors $\mathbf n$ then form a lattice with unit cell volume. Define

$$Z=\lim_{\epsilon\to0}\left[\sum_{\mathbf n\ne0}\frac{e^{-\pi\epsilon n^2}}{n^2}-\int d^3r\,\frac{e^{-\pi\epsilon r^2}}{r^2}\right].$$

This is the sum minus the integral, with a cutoff that is finally removed. The singular term therefore contributes

$$\frac{k_BA_{\rm tot}}{3VN^3s^2}Z=\frac{k_BA_{\rm tot}Z}{12\pi^2V^{1/3}N}$$

to $\kappa_N-\kappa$. To evaluate $Z$, use

$$\frac{e^{-\pi\epsilon n^2}}{n^2}=\pi\int_\epsilon^\infty e^{-\pi tn^2}dt,\qquad \int e^{-\pi tr^2}d^3r=t^{-3/2}.$$

With $\theta(t)=\sum_{\mathbf n}e^{-\pi tn^2}$, which includes $\mathbf n=0$,

$$Z=\pi\int_0^\infty\left[\theta(t)-1-t^{-3/2}\right]dt .$$

For $t>1$ the nonzero $\mathbf n$ give $\sum'e^{-\pi n^2}/n^2$, and the last term gives $-2\pi$. For $t<1$, Poisson summation gives $\theta(t)=t^{-3/2}\sum_{\mathbf m}e^{-\pi m^2/t}$, with $\mathbf m$ in the dual lattice. Its $\mathbf m=0$ term cancels $t^{-3/2}$, and the $-1$ contributes $-\pi$. In the other terms put $t=1/w^2$:

$$\int_0^1t^{-3/2}e^{-\pi m^2/t}dt=2\int_1^\infty e^{-\pi m^2w^2}dw=\frac{\operatorname{erfc}(\sqrt\pi\,m)}{m}.$$

Therefore

$$Z=-3\pi+\sum_{\mathbf n\ne0}\frac{e^{-\pi n^2}}{n^2}+\pi\sum_{\mathbf m\ne0}\frac{\operatorname{erfc}(\sqrt\pi\,m)}{m}.$$

Both sums converge within a few shells. For an fcc crystal, whose reciprocal lattice is bcc, $Z=-9.0738$.

## What remains after 1/N

The real integrand is periodic and is not just $1/q^2$. Split off $k_BA_{\rm tot}e^{-\alpha q^2}/q^2$, repeated about every reciprocal lattice vector, with $\alpha$ fixed. On the mesh its cutoff parameter is $\epsilon=\alpha s^2/\pi$. Stopping the $t$ integral at $\epsilon$ changes $Z$ by $\pi\epsilon\propto N^{-2}$, apart from exponentially small terms, and so changes $\kappa_N$ by $O(N^{-3})$. The repeated Gaussians also have finite values at $\Gamma$, which are omitted with that point; this too costs $O(N^{-3})$.

The remainder $r(\mathbf q)$ is bounded, but may depend on direction at $\Gamma$. Its $k$th derivatives grow no faster than $q^{-k}$. Cut it smoothly into shells of radius about $2^{-j}$ in units of the zone radius. The mesh error of a smooth periodic function is the sum of its Fourier coefficients at the nonzero lattice vectors $N\mathbf R$. Four integrations by parts bound the error of one shell by

$$\text{constant}\times2^{-3j}\,2^{4j}N^{-4}=\text{constant}\times2^jN^{-4}.$$

The factor $2^{-3j}$ is the shell volume, and four powers of $1/R$ suffice for the sum over $\mathbf R$ to converge. Summing over shells down to $2^{-j}\sim1/N$ gives $O(N^{-3})$. Inside that radius lie a bounded number of points and a volume of order $N^{-3}$, with the same result. Thus

$$\kappa_N=\kappa-\frac{\kappa_1}{N}+O(N^{-3}),\qquad
\kappa_1=\frac{|Z|k_BA_{\rm tot}}{12\pi^2V^{1/3}} .$$

Here $\kappa_1$ is a coefficient, not the conductivity on a one-point mesh.

## Why filling the hole is not enough

An obvious repair is to add the integral of $k_BA_{\rm tot}/q^2$ over the missing cell. Tile space with Wigner–Seitz cells centred on the points $\mathbf n$. Then

$$-Z=\int_{\text{cell }0}\frac{d^3r}{r^2}+\sum_{\mathbf n\ne0}\left[\int_{\text{cell }\mathbf n}\frac{d^3r}{r^2}-\frac1{n^2}\right].$$

The first term is 7.763 and the second 1.310. Their sum, 9.073, agrees with $|Z|$ to the accuracy of the cell quadrature. The second term is positive because $\nabla^2r^{-2}=2r^{-4}>0$: to leading order, the average over a cell exceeds the value at its centre.

Omission thus causes 86 % of the $1/N$ error for this choice of cell. The midpoint rule in the other cells causes the rest, and filling the hole leaves that part in place.

Nor does it suffice to avoid $\Gamma$ by shifting the mesh half a step along each primitive reciprocal vector. No point is now omitted, so the $-1$ disappears from the $t$ integral and $-3\pi$ becomes $-2\pi$. In the direct sum $\mathbf n$ becomes $\mathbf n+\boldsymbol\delta$, including $\mathbf n=0$, and the dual terms acquire factors $\cos(2\pi\mathbf m\cdot\boldsymbol\delta)$. The constant is then $-3.459$: smaller, but still a $1/N$ error.

## Two ways to remove the error

With two meshes $N<M$, eliminate $\kappa_1$ by forming

$$\kappa_{\rm ext}=\frac{M\kappa_M-N\kappa_N}{M-N}.$$

The term $h_0$ scales with the mesh as a homogeneous function, so the leading remainder has the form $c_3/N^3$. Inserting it gives

$$\kappa_{\rm ext}-\kappa\simeq c_3\frac{M^{-2}-N^{-2}}{M-N}=-c_3\frac{M+N}{M^2N^2}.$$

For $M=2N$ this is $-\tfrac34c_3/N^3$. Linear extrapolation removes the first error, but not the whole error.

If the $A_s$ are known from the low-frequency lifetimes, one mesh suffices: use $\kappa_N+\kappa_1/N$, whose remainder is $c_3/N^3$. The price is sensitivity to $A_{\rm tot}$, since a relative error in it passes directly into the correction. The two-mesh form needs no fitted lifetimes.

Both forms, with the remainders given here, assume that the lifetime at a given wave vector is the same on every mesh. If the lifetimes are computed with a broadening tied to the mesh spacing, this assumption fails, and the single-mesh correction can leave a $1/N$ error. The lifetimes should therefore be converged separately first.

## A worked case

Take an fcc lattice with $a=0.546$ nm at 300 K and

$$\omega_s^2=\frac{c_s^2}{a^2}\sum_{\mathbf R}(1-\cos\mathbf q\cdot\mathbf R),$$

summed over the twelve nearest neighbours. At small $q$ the sum is $\tfrac12\sum(\mathbf q\cdot\mathbf R)^2=\tfrac12\cdot12\cdot(a^2/2)q^2/3=a^2q^2$, so $c_s$ is indeed the sound speed. One longitudinal branch has $c=7.0$ km/s and $A=3.0\times10^{15}$ s$^{-1}$; two transverse branches have 3.7 km/s and $1.5\times10^{15}$ s$^{-1}$ each. Thus $A_{\rm tot}=6.0\times10^{15}$ s$^{-1}$. With $V=0.04069$ nm$^3$, $V^{1/3}=0.344$ nm and

$$\kappa_1=9.074\,\frac{(1.381\times10^{-23})(6.0\times10^{15})}{12\pi^2(3.44\times10^{-10})}=18.45\ \text{W/(m K)}$$

in SI units.

The reference value is $\kappa=8.5113$ W/(m K). It comes from dividing the reciprocal cell into pyramids with their apex at $\Gamma$. If $u$ is the fractional distance from the apex, the volume element contains $u^2du$, which cancels the singularity and leaves a smooth integrand for Gauss quadrature. Reducing the quadrature from 40 to 28 points per direction changes the result by about $2\times10^{-14}$ W/(m K).

The mesh sums, in W/(m K), are:

| $N$ | $\kappa_N$ | relative error |
|---|---|---|
| 8 | 6.2234 | −26.9 % |
| 16 | 7.3605 | −13.5 % |
| 32 | 7.9350 | −6.8 % |
| 64 | 8.2230 | −3.4 % |

The meshes 16 and 32 give $2(7.9350)-7.3605=8.5095$ W/(m K), which is 0.02 % below the reference. By the leading error term, a raw sum needs $N\simeq100\kappa_1/\kappa$, or 217, for an error of 1 %. That is about $10^7$ points, against $16^3+32^3=36\,864$ for the extrapolated pair.

The single-mesh correction leaves $2.41\times10^{-3}$ W/(m K) at $N=16$ and $3.04\times10^{-4}$ at $N=32$, a ratio of 7.9 where $N^{-3}$ predicts 8. The error of the pair (16, 32) is $-0.748$ times the corrected $N=16$ error, close to the predicted $-3/4$.

When no reference is available, a third mesh tests whether the $1/N$ law holds over the meshes used. The slope $NM(\kappa_M-\kappa_N)/(M-N)$ should settle to $\kappa_1$. Here successive pairs give 18.19, 18.38 and 18.43 W/(m K).

## When the straight line misleads

**Another exponent.** If $\tau\propto\omega^{-p}$ with $0<p<3$, the first points have $F\propto N^p$ and the scaling argument gives an error of order $N^{p-3}$. For $p=1$ this is $N^{-2}$; the mesh sums give order 2.000. Linear extrapolation turns an error $d/N^2$ into $-d/(NM)$. For $M=2N$ that is twice the size of the raw error on the finer mesh. At $p=3$ the integral diverges logarithmically, and there is no bulk value to extrapolate to.

**A finite crystal.** Add a boundary scattering rate $c_s/L$, where $L$ is the crystal size. At small $q$ each branch contributes

$$\frac{k_Bc_s^2}{c_s^2q^2/A_s+c_s/L}=\frac{k_BA_s}{q^2+q_s^2},\qquad q_s^2=\frac{A_s}{c_sL}.$$

For $q_s$ much smaller than the zone radius, the integral may be extended to infinity, and the conductivity lost is

$$\sum_s\frac{k_BA_s}{3(2\pi)^3}\int\frac{q_s^2\,d^3q}{q^2(q^2+q_s^2)}
=\sum_s\frac{k_BA_s}{6\pi^2}\,\frac{\pi q_s}{2}=\sum_s\frac{k_BA_sq_s}{12\pi}.$$

At $L=4$ µm this gives 0.709 W/(m K), against 0.682 from the full integral.

The mesh begins to resolve the cutoff when its spacing $s$ falls to $q_s$, at $N\sim2\pi/(V^{1/3}q_s)$. For the transverse branches this is about 9 at $L=0.1$ µm and 900 at 1 mm. On much coarser meshes the slope can look steady although the boundaries matter: at 1 mm the pairs (16, 32) and (32, 64) give 18.36 and 18.35 W/(m K). Extrapolation then gives nearly the infinite-crystal value: at 1 mm, meshes 32 and 64 extrapolate to 8.507 W/(m K), while the full integral with boundary scattering is 8.467 W/(m K). On meshes well beyond the crossover, the main error is the finite contribution missing at $\Gamma$, $k_BL\sum_sc_s/(3VN^3)$. At 0.1 µm and $N=64$ the raw error is $-6.2\times10^{-4}$ W/(m K), while extrapolation from 32 and 64 gives $+3.7\times10^{-3}$, six times larger. In that regime the raw sum on the finer mesh is the better choice.

**Elastic anisotropy.** If $\omega=c(\hat{\mathbf q})q$, then $\hat{\mathbf q}\cdot\mathbf v=c$, so $|\mathbf v|\ge c$. The singular term still varies as $1/q^2$, but with a directional factor $|\mathbf v|^2/c^2$. Extrapolation can still remove the $1/N$ term; the isotropic formula for $\kappa_1$ needs correction. Where branches of a full vector model touch along lines, the smoothness assumed above can fail, and the $N^{-3}$ remainder has not been shown.

## The model beside calcium fluoride

The inputs are rough values in the regime of CaF$_2$, whose room-temperature conductivity is roughly 10 W/(m K). The model's 8.5 W/(m K) is of that size because the lifetime coefficients were chosen to be plausible; it is not a prediction. Assumed inputs of 165, 45 and 34 GPa for the elastic stiffnesses $C_{11}$, $C_{12}$ and $C_{44}$, and 3180 kg/m$^3$ for the density, give mean sound speeds of 3.45, 3.95 and 6.75 km/s, near those used. The anisotropy raises the angular mean of the singular term by about 7 %, but this is not the change in $\kappa_1$, which also depends on how the angular variation samples the mesh. Placing the factor $|\mathbf v|^2/c^2$ inside the sum and the integral that define $Z$, with the same direction-independent $A_s$, raises $\kappa_1$ by roughly 20 %. For a real crystal the single-mesh correction therefore needs $Z$ evaluated with this directional factor, whereas the two-mesh form does not. Boundaries in a 1 mm crystal would remove about 0.04 W/(m K), or 0.5 %. Six optical branches at 8 THz, with an assumed speed of 1 km/s and lifetime of 1 ps, would add about 0.6 W/(m K), or 7 %; with finite lifetimes at $\Gamma$ they add no $1/q^2$ term. The least secure assumption is the lifetime law itself. The transverse branches supply half of $A_{\rm tot}$, so if their lifetimes grew only as $1/\omega$ at low frequency, half of $\kappa_1$ would vanish and an $N^{-2}$ error would appear. The slope test above should therefore precede any extrapolation.

## Calculated quantities

```
lattice parameter 0.546 nm, cell volume 0.04069 nm^3
temperature 300 K
longitudinal: 1 branch(es), c = 7.0 km/s, A = 3.00e+15 1/s
  lifetime at 1 THz 76.0 ps
transverse: 2 branch(es), c = 3.7 km/s, A = 1.50e+15 1/s
  lifetime at 1 THz 38.0 ps
sum of A over branches 6.00e+15 1/s
Z, zone centre omitted -9.073806 (dimensionless)
Z, half-shifted mesh -3.458569 (dimensionless)
omitted-cell integral 7.763 (dimensionless)
midpoint defects of other cells 1.310 (dimensionless)
omitted-cell share of 1/N error 85.6 %
reference kappa 8.511311 W/(m K)
reference quadrature shift 1.8e-14 W/(m K)
kappa1 from formula 18.4517 W/(m K)
kappa1 measured at N=64 18.4493 W/(m K)
N=8: kappa_N 6.22342 W/(m K), error -26.881 %
N=16: kappa_N 7.36049 W/(m K), error -13.521 %
N=32: kappa_N 7.93500 W/(m K), error -6.771 %
N=64: kappa_N 8.22304 W/(m K), error -3.387 %
extrapolated (8, 16): 8.497550, error -1.38e-02 W/(m K)
extrapolated (16, 32): 8.509511, error -1.80e-03 W/(m K)
extrapolated (32, 64): 8.511083, error -2.28e-04 W/(m K)
order of error left by extrapolation 2.984
N=8: kappa_N + kappa1/N 8.529886, error 1.86e-02 W/(m K)
N=16: kappa_N + kappa1/N 8.513718, error 2.41e-03 W/(m K)
N=32: kappa_N + kappa1/N 8.511614, error 3.04e-04 W/(m K)
N=64: kappa_N + kappa1/N 8.511349, error 3.80e-05 W/(m K)
pair (16,32) error / corrected N=16 error -0.7478
N for 1 % raw error 217
shifted mesh: N*error at N=64 -7.0334 W/(m K)
shifted mesh: formula -7.0331 W/(m K)
error order for tau ~ 1/omega 2.000
size 1 um: boundary loss 1.3113, leading formula 1.4188 W/(m K)
size 4 um: boundary loss 0.6821, leading formula 0.7094 W/(m K)
size 1 mm: estimated loss 0.0449 W/(m K)
crossover N: 9.1 at 0.1 um, 907 at 1 mm
size 0.1 um: kappa 5.01976 W/(m K), raw error order 3.000
size 0.1 um: N=64 error -6.21e-04, extrapolated (32,64) error 3.73e-03 W/(m K)
rough stiffnesses C11, C12, C44: 165, 45, 34 GPa; density 3180 kg/m^3
angular mean sound speeds 3.45, 3.95, 6.75 km/s
anisotropy: mean singular term raised by 6.8 %
optical inputs: 6 branches, 8 THz, 1.0 km/s, 1.0 ps
optical heat conduction estimate 0.593 W/(m K)
top longitudinal frequency 8.16 THz, omega*tau there 58.5
```
